# Choosing the collision rate in test-electron runs between moving sheaths: test program

```python
# Result under test: electrons between two hard walls that move together with
# velocity w0*cos(omega*t), scattered isotropically at rate nu, diffuse in speed
# with the quasilinear coefficient D(v) computed by diffusion() below, provided
# nu exceeds the trapping frequency sqrt(2*omega*w0/L). Far below it they heat less.
# Symbols: L slab length, v speed, mu direction cosine, vt = sqrt(kT/m),
# alpha = nu - i*omega. SI units inside; heating is printed in eV per microsecond.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

rng = np.random.default_rng(20)
m, e = const.m_e, const.e
frequency = 13.56e6
omega = 2 * np.pi * frequency
period = 1 / frequency
L = 0.03
T_eV = 3.0
w0 = 4.0e4
w_gentle = w0 / 4
vt = np.sqrt(T_eV * e / m)
v_mean = np.sqrt(8 / np.pi) * vt
to_eV_us = m / e * 1e-6          # (m^2/s^3) -> eV/us per electron


def diffusion(speed, nu, wall_speed, length=L, keep_density=True):
    """Quasilinear D(v); keep_density=False drops scattering back into the beam."""
    speed = np.atleast_1d(np.asarray(speed, float))[:, None]
    nu = np.broadcast_to(np.reshape(nu, (-1, 1)), speed.shape)
    alpha = nu - 1j * omega
    j = np.arange(1, 1200, 2)
    kv = np.pi * j / length * speed
    mean_inverse = np.arctan(kv / alpha) / kv
    deficit = 1 - alpha * mean_inverse
    if keep_density:
        response = -1j * omega * deficit / (kv**2 * (1 - nu * mean_inverse))
    else:
        response = alpha * deficit / kv**2
    series = (8 / (np.pi * j)**2 * alpha**2 * response).real.sum(axis=1)
    return 0.5 * wall_speed**2 * (nu[:, 0] / 3 - series)


# ---- speed grid and diffusion equation in conservative form ----
cells = 240
faces = np.linspace(0, 8 * vt, cells + 1)
centres = 0.5 * (faces[1:] + faces[:-1])
volumes = np.diff(faces**3) / 3
maxwell = np.exp(-centres**2 / (2 * vt**2)) * volumes
maxwell /= maxwell.sum()


def predicted_heating(nu, wall_speed, first, last, keep_density=True):
    """Mean heating between two times (in periods) from the diffusion equation."""
    inner = faces[1:-1]
    D = diffusion(inner, nu, wall_speed, keep_density=keep_density)
    g = inner**2 * D / (faces[1] - faces[0])
    A = np.zeros((cells, cells))
    i = np.arange(cells - 1)
    A[i, i] -= g / volumes[:-1]
    A[i, i + 1] += g / volumes[1:]
    A[i + 1, i] += g / volumes[:-1]
    A[i + 1, i + 1] -= g / volumes[1:]
    start = expm(A * first * period) @ maxwell
    end = expm(A * (last - first) * period) @ start
    return 0.5 * centres**2 @ (end - start) / ((last - first) * period)


def initial_heating(nu, wall_speed):
    return maxwell @ (centres**2 * diffusion(centres, nu, wall_speed)) / vt**2


def simulate(nu, wall_speed, pairs, steps, first, last, speed=None, field=False):
    """Kinetic energies per mass at two times; rows hold opposite wall phases."""
    dt = period / steps
    path = wall_speed / omega * np.sin(2 * np.pi * np.arange(steps + 1) / steps)
    table = np.tile(np.diff(path) / dt, 3)
    phase = rng.integers(steps, size=pairs)
    phase = np.stack([phase, (phase + steps // 2) % steps])
    y = np.tile(rng.random(pairs) * L, (2, 1))
    if speed is None:
        v3 = rng.normal(0, vt, (3, pairs))
        vx, perp2 = v3[0], v3[1]**2 + v3[2]**2
    else:
        mu = rng.uniform(-1, 1, pairs)
        vx, perp2 = speed * mu, speed**2 * (1 - mu**2)
    vx, perp2 = np.tile(vx, (2, 1)), np.tile(perp2, (2, 1))
    if field:
        vx += table[phase]
    p = 1 - np.exp(-nu * dt)
    friction = p / (2 - p)
    saved = []
    for step in range(last * steps):
        k = step % steps
        w = table[k:k + steps][phase]
        y += (vx - w) * dt
        hit = (y < 0) | (y > L)
        y = L - np.abs(L - np.abs(y))
        vx = np.where(hit, 2 * w - vx, vx)
        if field:
            vx += friction * w
        idx = np.flatnonzero(rng.random(pairs) < p)
        mu = rng.uniform(-1, 1, idx.size)
        square = vx[:, idx]**2 + perp2[:, idx]
        vx[:, idx] = np.sqrt(square) * mu
        perp2[:, idx] = square * (1 - mu**2)
        if field:
            vx += friction * w + table[k + 1:k + 1 + steps][phase] - w
        if step + 1 in (first * steps, last * steps):
            saved.append(0.5 * (vx**2 + perp2))
    return saved


def measured_heating(nu, wall_speed, pairs, steps, first, last, field=False):
    a, b = simulate(nu, wall_speed, pairs, steps, first, last, field=field)
    rate = (b - a).mean(axis=0) / ((last - first) * period)
    return rate.mean(), rate.std() / np.sqrt(pairs)


print(f"frequency {frequency/1e6:.2f} MHz, omega {omega:.4e} 1/s, L {L*100:.1f} cm")
print(f"Te {T_eV:.1f} eV, vt {vt:.4e} m/s, mean speed {v_mean:.4e} m/s")
print(f"wall speed w0 {w0:.2e} m/s, wall stroke amplitude {w0/omega*1e3:.3f} mm")
print(f"first resonance v_x = omega L/pi: {omega*L/np.pi:.4e} m/s")

# ---- formula checks: kick sum, angular scattering problem, random phases ----
v_test, nu_test = 1.0e6, 0.5 * omega
x, gw = np.polynomial.legendre.leggauss(400)
mu = 0.5 * (x + 1)
r = np.exp(-nu_test * L / (v_test * mu))
theta = omega * L / (v_test * mu)
memory = (1 - r**2) / (1 + 2 * r * np.cos(theta) + r**2)
D_kick = w0**2 * v_test / L * np.sum(0.5 * gw * mu**3 * memory)
D_nodens = diffusion(v_test, nu_test, w0, keep_density=False)[0]
print(f"D without density memory: kicks {D_kick:.5e}, modes {D_nodens:.5e} m2/s3")
assert abs(D_kick / D_nodens - 1) < 1e-3

alpha = nu_test - 1j * omega
total = 0.0
for j in range(1, 32, 2):
    matrix = np.diag(alpha + 1j * np.pi * j / L * v_test * x) - nu_test * gw / 2
    h = np.linalg.solve(matrix, x.astype(complex))
    total += 8 / (np.pi * j)**2 * (alpha**2 * np.sum(gw / 2 * x * h)).real
D_matrix = 0.5 * w0**2 * (nu_test / 3 - total)
D_full = diffusion(v_test, nu_test, w0)[0]
print(f"D with density memory: matrix {D_matrix:.5e}, formula {D_full:.5e} m2/s3")
assert abs(D_matrix / D_full - 1) < 2e-3

long_slab = 40 * L
limit = diffusion(v_test, 0.02 * omega, w0, length=long_slab)[0]
limit_ratio = limit / (w0**2 * v_test / (4 * long_slab))
print(f"long slab, nu/omega 0.02: D / random-phase value {limit_ratio:.4f}")
assert abs(limit_ratio - 1) < 0.05

# ---- trapping frequency from a bounce-by-bounce orbit near the resonance ----
t, side = -np.pi / (2 * omega), 0
x_now = w_gentle / omega * np.sin(omega * t)
v_fixed = (L + 2 * w_gentle / omega) * omega / np.pi
v_now = 1.02 * v_fixed
times, offsets = [], []
for bounce in range(400):
    side = 1 - side
    t_hit = t + L / v_now
    for _ in range(15):
        target = side * L + w_gentle / omega * np.sin(omega * t_hit)
        t_hit = t + abs(target - x_now) / v_now
    t, x_now = t_hit, target
    v_now += (2 if side == 0 else -2) * w_gentle * np.cos(omega * t)
    times.append(t)
    offsets.append(v_now - v_fixed)
cross = np.flatnonzero(np.diff(np.sign(offsets)) != 0)
span = times[cross[-1]] - times[cross[0]]
trap_orbit = np.pi * (len(cross) - 1) / span
trap_gentle = np.sqrt(2 * omega * w_gentle / L)
trap = np.sqrt(2 * omega * w0 / L)
print(f"trapping frequency/omega at w0/4: orbit {trap_orbit/omega:.4f}, "
      f"formula {trap_gentle/omega:.4f}")
print(f"trapping frequency/omega at w0: {trap/omega:.4f}")
assert abs(trap_orbit / trap_gentle - 1) < 0.04

# ---- measured D(v) from monoenergetic groups, weak drive ----
print(f"D(v) at nu/omega 0.5, wall speed {w_gentle:.1e} m/s, periods 3 to 9, m2/s3:")
print("  v (m/s)   measured   error     formula    random-phase")
for speed in (0.7e6, 1.1e6, 1.6e6):
    a, b = simulate(0.5 * omega, w_gentle, 16000, 32, 3, 9, speed=speed)
    variances = [np.sqrt(2 * q).reshape(2, 20, -1).var(axis=(0, 2)) for q in (a, b)]
    batch = (variances[1] - variances[0]) / (2 * 6 * period)
    D_sim, D_err = batch.mean(), batch.std(ddof=1) / np.sqrt(20)
    D_th = diffusion(speed, 0.5 * omega, w_gentle)[0]
    print(f"  {speed:.2e}  {D_sim:.3e}  {D_err:.1e}  {D_th:.3e}  "
          f"{w_gentle**2*speed/(4*L):.3e}")
    # 3 percent allows for the finite spread in speed and the time step
    assert abs(D_sim - D_th) < 4 * D_err + 0.03 * D_th

# ---- heating of a Maxwellian across collision rates ----
sigma = 1.0e-19                  # rough argon momentum-transfer cross-section, m^2
gas_T = 300.0


def pressure_mTorr(nu):
    return nu / (sigma * v_mean) * const.k * gas_T / const.torr * 1e3


print(f"rough cross-section {sigma:.1e} m2, gas at {gas_T:.0f} K")
print(f"random-phase heating {w0**2*v_mean/L*to_eV_us:.4f} eV/us")
print("heating in eV/us, periods 8 to 24 (QL0 = QL without density memory):")
print("  nu/omega  p(mTorr)  QL0     QL      measured  error   measured/QL")
ratios = {}
for scaled, steps in ((0.01, 32), (0.03, 32), (0.1, 32), (0.3, 32), (1, 48), (3, 96)):
    nu = scaled * omega
    ql = predicted_heating(nu, w0, 8, 24)
    ql0 = predicted_heating(nu, w0, 8, 24, keep_density=False)
    rate, err = measured_heating(nu, w0, 16000, steps, 8, 24)
    ratios[scaled] = (rate / ql, err / ql)
    print(f"  {scaled:<8}  {pressure_mTorr(nu):7.2f}  {ql0*to_eV_us:.4f}  "
          f"{ql*to_eV_us:.4f}  {rate*to_eV_us:.4f}    {err*to_eV_us:.4f}  {rate/ql:.3f}")
# at 0.3 the collision rate is under twice the trapping frequency: wider margin
for scaled, margin in ((0.3, 0.12), (1, 0.05), (3, 0.05)):
    assert abs(ratios[scaled][0] - 1) < 4 * ratios[scaled][1] + margin
assert ratios[0.01][0] + 3 * ratios[0.01][1] < 0.7

# ---- weaker drive at the same low collision rate: trapping matters less ----
nu = 0.03 * omega
ql = predicted_heating(nu, w_gentle, 8, 24)
rate, err = measured_heating(nu, w_gentle, 40000, 32, 8, 24)
print(f"nu/omega 0.03: measured/QL {ratios[0.03][0]:.3f} +- {ratios[0.03][1]:.3f} at w0, "
      f"{rate/ql:.3f} +- {err/ql:.3f} at w0/4")
assert rate / ql - ratios[0.03][0] > 2 * np.hypot(err / ql, ratios[0.03][1])

# ---- control: bulk field makes the electrons drift with the walls ----
nu = 0.3 * omega
rate, err = measured_heating(nu, w0, 16000, 32, 8, 24, field=True)
ohmic = 0.5 * nu * w0**2
print(f"co-moving bulk, nu/omega 0.3: measured {rate*to_eV_us:.4f} +- "
      f"{err*to_eV_us:.4f}, ohmic formula {ohmic*to_eV_us:.4f} eV/us")
assert abs(rate - ohmic) < 4 * err + 0.03 * ohmic

# ---- sizes of neglected effects at nu/omega = 0.3 ----
start = initial_heating(nu, w0)
early = predicted_heating(nu, w0, 0, 0.1)
assert abs(early / start - 1) < 0.01
variable = initial_heating(nu * centres / v_mean, w0)
print(f"initial QL heating, nu/omega 0.3: {start*to_eV_us:.4f} eV/us; "
      f"with nu proportional to v: {variable*to_eV_us:.4f} eV/us")
threshold, sigma_inel = 11.5, 3e-21      # rough argon excitation values, eV and m^2
gas_density = nu / (sigma * v_mean)
z = threshold / T_eV
inelastic = gas_density * sigma_inel * v_mean * (1 + z) * np.exp(-z) * threshold * 1e-6
recoil = 2 * m / (39.95 * const.atomic_mass) * nu * 1.5 * T_eV * 1e-6
print(f"rough inelastic inputs: {threshold} eV, {sigma_inel:.0e} m2")
print(f"rough excitation loss {inelastic:.3f} eV/us, recoil loss {recoil:.5f} eV/us")
density, coulomb_log = 1e16, 10.0        # rough plasma density (m^-3) and logarithm
debye = np.sqrt(const.epsilon_0 * T_eV / (density * e))
coulomb = (density * e**4 * coulomb_log
           / (4 * np.pi * const.epsilon_0**2 * m**2 * (np.sqrt(3) * vt)**3))
print(f"plasma density {density:.0e} m-3, Coulomb logarithm {coulomb_log:.0f}")
print(f"Coulomb collision rate/nu at rms speed {coulomb/nu:.2e}, Debye length {debye*1e3:.3f} mm")
print(f"rf phase during crossing of two Debye lengths at constant speed vt {omega*2*debye/vt:.4f} rad")
print("tests ok")
```

It prints:

```
frequency 13.56 MHz, omega 8.5200e+07 1/s, L 3.0 cm
Te 3.0 eV, vt 7.2639e+05 m/s, mean speed 1.1592e+06 m/s
wall speed w0 4.00e+04 m/s, wall stroke amplitude 0.469 mm
first resonance v_x = omega L/pi: 8.1360e+05 m/s
D without density memory: kicks 1.88845e+16, modes 1.88845e+16 m2/s3
D with density memory: matrix 2.18702e+16, formula 2.18703e+16 m2/s3
long slab, nu/omega 0.02: D / random-phase value 1.0105
trapping frequency/omega at w0/4: orbit 0.0881, formula 0.0885
trapping frequency/omega at w0: 0.1769
D(v) at nu/omega 0.5, wall speed 1.0e+04 m/s, periods 3 to 9, m2/s3:
  v (m/s)   measured   error     formula    random-phase
  7.00e+05  5.844e+14  1.1e+13  5.703e+14  5.833e+14
  1.10e+06  1.562e+15  2.3e+13  1.602e+15  9.167e+14
  1.60e+06  1.676e+15  2.9e+13  1.695e+15  1.333e+15
rough cross-section 1.0e-19 m2, gas at 300 K
random-phase heating 0.3515 eV/us
heating in eV/us, periods 8 to 24 (QL0 = QL without density memory):
  nu/omega  p(mTorr)  QL0     QL      measured  error   measured/QL
  0.01         0.23  0.2208  0.2202  0.0380    0.0034  0.172
  0.03         0.69  0.2395  0.2398  0.1018    0.0044  0.425
  0.1          2.28  0.2758  0.2836  0.2294    0.0059  0.809
  0.3          6.85  0.3181  0.3546  0.3433    0.0059  0.968
  1           22.83  0.3498  0.4526  0.4556    0.0057  1.007
  3           68.50  0.3636  0.5199  0.5185    0.0062  0.997
nu/omega 0.03: measured/QL 0.425 +- 0.018 at w0, 0.583 +- 0.047 at w0/4
co-moving bulk, nu/omega 0.3: measured 0.1122 +- 0.0030, ohmic formula 0.1163 eV/us
initial QL heating, nu/omega 0.3: 0.3744 eV/us; with nu proportional to v: 0.4316 eV/us
rough inelastic inputs: 11.5 eV, 3e-21 m2
rough excitation loss 0.922 eV/us, recoil loss 0.00316 eV/us
plasma density 1e+16 m-3, Coulomb logarithm 10
Coulomb collision rate/nu at rms speed 1.58e-03, Debye length 0.129 mm
rf phase during crossing of two Debye lengths at constant speed vt 0.0302 rad
tests ok
```
